# Why a Cathode Reservoir Lowers Steady Electromigration Stress: test program

```python
# RESULT UNDER TEST
# A line of length L carries current; a current-free reservoir of length Lr is
# attached at its cathode, with the same cross-section and the same B.
# With blocked ends and no initial stress, the largest
# steady tension is  (G L / 2) * L / (L + Lr).
# G     : electromigration drive, Z* e rho j / Omega (stress per length)
# B     : effective modulus, d(atom density)/density = -d(stress)/B
# kappa : stress diffusivity, D B Omega / (k T)
# Tension is positive. Atoms are pushed from cathode to anode.
# The independent road counts atoms in small cells and evolves them in time.
# Simulation time is kappa*t, in units of length squared.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc


def simulate(active, reservoir, times, step, drive=1.0, modulus=1e9,
             reservoir_drive=0.0, reservoir_area=1.0, reservoir_mobility=1.0,
             activation=0.0, initial=None, at_anode=False):
    """Stress at every node (rows) and requested time (columns)."""
    n_res, n_act = round(reservoir / step), round(active / step)
    passive = np.r_[np.ones(n_res, bool), np.zeros(n_act, bool)]
    if at_anode:
        passive = passive[::-1]
    force = np.where(passive, reservoir_drive, drive)
    area = np.where(passive, reservoir_area, 1.0)
    mobility = np.where(passive, reservoir_mobility, 1.0)
    volume = 0.5 * step * (np.r_[area, 0.0] + np.r_[0.0, area])
    position = step * np.arange(n_res + n_act + 1)

    def stress_of(depletion):
        return -modulus * np.log1p(-depletion / modulus)

    def rate(_, depletion):
        stress = stress_of(depletion)
        density = 1.0 - depletion / modulus
        face_stress = 0.5 * (stress[1:] + stress[:-1])
        face_density = 0.5 * (density[1:] + density[:-1])
        flux = (area * mobility * np.exp(activation * face_stress)
                * face_density * (force + np.diff(stress) / step))
        return (np.r_[flux, 0.0] - np.r_[0.0, flux]) / volume

    start = np.zeros_like(position) if initial is None else initial(position)
    start = -modulus * np.expm1(-start / modulus)
    times = np.atleast_1d(times)
    run = solve_ivp(rate, (0.0, times[-1]), start, method="LSODA",
                    t_eval=times, rtol=1e-8, atol=1e-9 * drive * active,
                    lband=1, uband=1)
    assert run.success
    return stress_of(run.y)


# ---- steady state, in units L = 1 and G = 1 ----
h = 1 / 40
for ratio in (0.0, 0.25, 0.5, 1.0, 2.0):
    total = 1 + ratio
    final = simulate(1, ratio, 2 * total**2, h)[:, -1]
    junction = round(ratio / h)
    assert abs(final[junction] - 0.5 / total) < 2e-5
    assert abs(final[-1] + 0.5 * (1 + 2 * ratio) / total) < 2e-5
    assert np.ptp(final[:junction + 1]) < 2e-5
    assert final.max() - final[junction] < 2e-5

# Mobility must not matter for the steady state; area must.
slow = simulate(1, 0.5, 40, h, reservoir_mobility=0.2, activation=0.5)
assert abs(slow[20, -1] - 1 / 3) < 2e-5
wide = simulate(1, 0.5, 10, h, reservoir_area=2.0)
assert abs(wide[20, -1] - 0.5 / (1 + 2 * 0.5)) < 2e-5
# Controls: reservoir at the anode, and reservoir carrying the same current.
wrong_end = simulate(1, 0.5, 5, h, at_anode=True)[0, -1]
assert abs(wrong_end - 0.5 * (1 + 2 * 0.5) / 1.5) < 2e-5 and wrong_end > 0.5
carrying = simulate(1, 0.5, 5, h, reservoir_drive=1.0)[:, -1]
assert abs(carrying.max() - 1.5 / 2) < 2e-5
# An uneven initial stress adds its average (0.4 x^2 averages to 0.3 here).
loaded = simulate(1, 0.5, 5, h, initial=lambda x: 0.4 * x**2)[20, -1]
assert abs(loaded - (1 / 3 + 0.3)) < 1e-3  # grid average of the parabola


# ---- transient ----
def junction_series(ratio, times):
    total, n = 1 + ratio, np.arange(1, 4001)
    cosine = np.cos(n * np.pi * ratio / total)
    weight = 2 * total / (n * np.pi)**2 * cosine * (cosine - (-1.0)**n)
    decay = np.exp(-np.outer(times, (n * np.pi / total)**2))
    return (1 - decay) @ weight


probe = np.array([0.05, 0.2, 0.5, 2.0])
for ratio in (0.5, 2.0):
    seen = simulate(1, ratio, probe, h)[round(ratio / h)]
    assert np.allclose(seen, junction_series(ratio, probe), rtol=3e-3)

peak_factor = {}
for ratio in (0.25, 0.5, 0.9, 1.0, 1.1, 2.0, 6.0):
    total = 1 + ratio
    times = np.r_[np.linspace(0, 3, 1501), np.linspace(3.01, 2 * total**2 + 2, 300)]
    field = simulate(1, ratio, times, h)
    trace = field[round(ratio / h)]
    steady = 0.5 / total
    peak_factor[ratio] = trace.max() / 0.5
    assert field.max() <= trace.max() + 2e-5
    if ratio <= 1:
        assert np.diff(trace).min() > -1e-5 and trace.max() < steady + 2e-5
    else:
        assert trace.max() > 1.02 * steady
    if ratio == 6.0:
        long_peak_time = times[trace.argmax()]


def ierfc(u):
    return np.exp(-u * u) / np.sqrt(np.pi) - u * erfc(u)


root = brentq(lambda z: z**3 + z**2 + z - 1, 0, 1)
endless_time = 1 / (4 * np.log(1 / root))
width = np.sqrt(endless_time)
endless_peak = width * (ierfc(0.0) + ierfc(1 / width) - 2 * ierfc(0.5 / width))
endless_factor = endless_peak / 0.5
assert abs(peak_factor[6.0] / endless_factor - 1) < 2e-3
assert abs(long_peak_time / endless_time - 1) < 0.03  # flat maximum

early = 0.02
with_res = simulate(1, 0.5, early, h)[20, -1]
without_res = simulate(1, 0, early, h)[0, -1]
assert abs(with_res / np.sqrt(early / np.pi) - 1) < 0.01
assert abs(without_res / (2 * np.sqrt(early / np.pi)) - 1) < 0.01

# ---- copper example: rough typical parameters ----
L, Lr = 20.0, 10.0                       # um
current = 2.0                            # MA/cm2
charge = 1.0                             # magnitude of Z*
atom_volume = 0.0118                     # nm3
modulus = 28000.0                        # MPa
T_test, T_use, T_free = 573.0, 378.0, 623.0   # K
rho_test, rho_use = 4.0, 3.0             # uohm cm
D0, barrier = 1e-5, 0.9                  # cm2/s, eV
mismatch = 14e-6                         # linear expansion difference, 1/K
line_width, line_height = 100.0, 200.0   # nm
heat_conductivity = 0.3                  # W/(m K), surrounding dielectric
surface_energy, flaw_radius = 1.7, 10.0  # J/m2, nm


def drive_of(rho):                       # MPa/um
    return (const.e * charge * rho * 1e-8 * current * 1e10
            / (atom_volume * 1e-27)) * 1e-12


def sensitivity(T):                      # Omega/(kT), 1/MPa
    return atom_volume * 1e-27 * 1e6 / (const.k * T)


def kappa_of(T):                         # um2/s
    diffusion = D0 * 1e8 * np.exp(-barrier * const.e / (const.k * T))
    return diffusion * modulus * sensitivity(T)


G = drive_of(rho_test)
bare = G * L / 2
cathode = bare * L / (L + Lr)
anode = cathode - G * L
grid = 0.25
node = round(Lr / grid)
end = 2 * (L + Lr)**2
clock = np.linspace(0, end, 3001)
plain = simulate(L, Lr, clock, grid, G, modulus)[node]
assisted = simulate(L, Lr, clock, grid, G, modulus,
                    activation=sensitivity(T_test))[node]
shift = plain[-1] - cathode
mean_square = (Lr * cathode**2
               + L * ((cathode - G * L / 2)**2 + (G * L)**2 / 12)) / (L + Lr)
assert abs(shift / (mean_square / (2 * modulus)) - 1) < 0.05
kappa_test, kappa_use = kappa_of(T_test), kappa_of(T_use)
hours_plain = np.interp(0.9 * cathode, plain, clock) / kappa_test / 3600
hours_assisted = np.interp(0.9 * cathode, assisted, clock) / kappa_test / 3600

thermal_test = 3 * modulus * mismatch * (T_free - T_test)
thermal_use = 3 * modulus * mismatch * (T_free - T_use)
spread = line_width / np.pi              # nm, current decay length, spreading across the width
heating = ((current * 1e10)**2 * rho_test * 1e-8
           * line_width * line_height * 1e-18 / heat_conductivity)
void_stress = 2 * surface_energy / (flaw_radius * 1e-9) * 1e-6
ten_years = kappa_use * 10 * const.year
G_use = drive_of(rho_use)
use_with = simulate(L, Lr, ten_years, grid, G_use, modulus)[node, -1]
use_without = simulate(L, 0, ten_years, grid, G_use, modulus)[0, -1]
steady_use = G_use * L**2 / (2 * (L + Lr))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Copper line, rough typical inputs")
show("active length L", L, "um")
show("reservoir length Lr", Lr, "um")
show("current density", current, "MA/cm2")
show("effective charge magnitude", charge)
show("atomic volume", atom_volume, "nm3")
show("effective modulus B", modulus, "MPa", 5)
show("test temperature", T_test, "K")
show("resistivity at test", rho_test, "uohm cm")
show("diffusion prefactor", D0, "cm2/s")
show("diffusion barrier", barrier, "eV")
print("Steady state at test")
show("drive G", G, "MPa/um")
show("end-to-end difference G L", G * L, "MPa")
show("cathode stress, no reservoir", bare, "MPa")
show("reduction factor", L / (L + Lr))
show("cathode stress, with reservoir", cathode, "MPa")
show("same", cathode * 1e6 * 1e-30 / const.e, "eV/angstrom^3")
show("same from atom count", plain[-1], "MPa")
show("anode stress, with reservoir", anode, "MPa")
show("cathode stress, reservoir at anode", wrong_end * G * L, "MPa")
show("kappa at test", kappa_test, "um2/s", 3)
show("time to 90% of steady stress", hours_plain, "h", 3)
print("Lr/L, steady factor, all-time peak factor")
for ratio in (0.25, 0.5, 1.0, 2.0, 6.0):
    print(f"{ratio:.2f}  {1 / (1 + ratio):.3f}  {peak_factor[ratio]:.3f}")
show("endless reservoir, all-time peak factor", endless_factor)
show("root z", root)
show("endless reservoir, peak time kappa t/L^2", endless_time)
print("Neglected effects")
show("stress-free temperature", T_free, "K")
show("expansion mismatch", mismatch, "1/K")
show("thermal stress at test", thermal_test, "MPa", 3)
show("total-stress ratio at test",
     (cathode + thermal_test) / (bare + thermal_test), "", 3)
show("nonlinear density shift", shift, "MPa", 2)
show("90% time from zero stress, stress-dependent diffusion", hours_assisted, "h", 3)
print(f"line width, height: {line_width:.0f}, {line_height:.0f} nm")
show("current decay length in reservoir, spreading across width", spread, "nm", 3)
show("drive G times that decay length", G * spread * 1e-3, "MPa", 2)
show("dielectric heat conductivity", heat_conductivity, "W/(m K)")
show("Joule heating scale", heating, "K", 2)
show("thermal stress from that heating", 3 * modulus * mismatch * heating, "MPa", 2)
print(f"surface energy, flaw radius: {surface_energy} J/m2, {flaw_radius:.0f} nm")
show("stress to open a void at the flaw", void_stress, "MPa", 3)
print(f"Use: {T_use:.0f} K, resistivity {rho_use:.1f} uohm cm")
show("L^2/kappa at use", L**2 / kappa_use / const.year, "years", 3)
show("steady cathode stress at use", steady_use, "MPa", 3)
show("ten-year stress, with reservoir", use_with, "MPa", 3)
show("ten-year stress, no reservoir", use_without, "MPa", 3)
show("ten-year reduction factor", use_with / use_without, "", 3)
show("thermal stress at use", thermal_use, "MPa", 3)
show("diffusion speed-up by that stress",
     np.exp(sensitivity(T_use) * thermal_use), "", 3)
print("done: every assertion held")
```

Printed output:

```
Copper line, rough typical inputs
active length L: 20 um
reservoir length Lr: 10 um
current density: 2 MA/cm2
effective charge magnitude: 1
atomic volume: 0.0118 nm3
effective modulus B: 28000 MPa
test temperature: 573 K
resistivity at test: 4 uohm cm
diffusion prefactor: 1e-05 cm2/s
diffusion barrier: 0.9 eV
Steady state at test
drive G: 10.86 MPa/um
end-to-end difference G L: 217.2 MPa
cathode stress, no reservoir: 108.6 MPa
reduction factor: 0.6667
cathode stress, with reservoir: 72.41 MPa
same: 0.000452 eV/angstrom^3
same from atom count: 72.51 MPa
anode stress, with reservoir: -144.8 MPa
cathode stress, reservoir at anode: 144.8 MPa
kappa at test: 0.000507 um2/s
time to 90% of steady stress: 95.7 h
Lr/L, steady factor, all-time peak factor
0.25  0.800  0.800
0.50  0.667  0.667
1.00  0.500  0.500
2.00  0.333  0.485
6.00  0.143  0.485
endless reservoir, all-time peak factor: 0.4847
root z: 0.5437
endless reservoir, peak time kappa t/L^2: 0.4103
Neglected effects
stress-free temperature: 623 K
expansion mismatch: 1.4e-05 1/K
thermal stress at test: 58.8 MPa
total-stress ratio at test: 0.784
nonlinear density shift: 0.094 MPa
90% time from zero stress, stress-dependent diffusion: 95.8 h
line width, height: 100, 200 nm
current decay length in reservoir, spreading across width: 31.8 nm
drive G times that decay length: 0.35 MPa
dielectric heat conductivity: 0.3 W/(m K)
Joule heating scale: 1.1 K
thermal stress from that heating: 1.3 MPa
surface energy, flaw radius: 1.7 J/m2, 10 nm
stress to open a void at the flaw: 340 MPa
Use: 378 K, resistivity 3.0 uohm cm
L^2/kappa at use: 200 years
steady cathode stress at use: 54.3 MPa
ten-year stress, with reservoir: 20.5 MPa
ten-year stress, no reservoir: 41.1 MPa
ten-year reduction factor: 0.5
thermal stress at use: 288 MPa
diffusion speed-up by that stress: 1.92
done: every assertion held
```
